\section*{From Kubo ladder diagrams to the Boltzmann transport time}

\section{Result}

Electrons of charge $e$ move in two dimensions through a weak static random potential. Adding the impurity ladders to the Kubo conductivity gives, at leading order in weak disorder, the linearized Boltzmann equation. For an isotropic parabolic band of mass $m$ and density $n$,
\begin{equation}
\sigma=\frac{ne^2\tau_{\rm tr}}{m},\qquad
\begin{pmatrix}1/\tau\\ 1/\tau_{\rm tr}\end{pmatrix}
=\frac{m}{\pi\hbar^3}\int_0^\pi d\theta\,W(q)
\begin{pmatrix}1\\ 1-\cos\theta\end{pmatrix},
\label{result}
\end{equation}
with $q=2k_F\sin(\theta/2)$ and $W$ the disorder correlator. The single-particle lifetime $\tau$ keeps its value and its meaning; the ladder replaces it by $\tau_{\rm tr}$ in the conductivity.

The Boltzmann equation follows for a single band with $\varepsilon_{-\mathbf k}=\varepsilon_{\mathbf k}$, if the scattering strength depends only on $\mathbf k-\mathbf k'$. Bands whose Bloch states change with $\mathbf k$, as in graphene, need an overlap factor that is left out here. The weight $1-\cos\theta$ is in general correct only if the band is isotropic as well. The scattering may be anisotropic in the sense that it depends on the angle $\theta$ between the two momenta.

\section{Conductivity as a trace}

Interactions between electrons are left out, except for static screening in the example. Apply a field $E_0\cos\omega t$ along $x$, with vector potential $A_x=-(E_0/\omega)\sin\omega t$. To first order the perturbation is $-eA_xv_x=(eE_0/\omega)v_x\sin\omega t$. The golden rule gives the rate of absorption from eigenstate $a$ to $b$,
\[
\frac{2\pi}{\hbar}\frac{e^2E_0^2}{4\omega^2}|v_{ba}|^2\delta(\varepsilon_b-\varepsilon_a-\hbar\omega).
\]
Multiply by $\hbar\omega(f_a-f_b)$, which subtracts emission, sum over states with a factor 2 for spin, divide by the area $\mathcal A$, and equate to the mean Joule power $\sigma E_0^2/2$:
\[
\sigma(\omega)=\frac{2\pi e^2}{\mathcal A\,\omega}\sum_{ab}|v_{ba}|^2(f_a-f_b)\,\delta(\varepsilon_b-\varepsilon_a-\hbar\omega).
\]
Let $\mathcal A\to\infty$ first and then $\omega\to0$, where $(f_a-f_b)/\omega\to\hbar(-f')$. At zero temperature $-f'=\delta(\varepsilon-E)$, with $E$ the Fermi energy, and
\[
\sigma=\frac{2\pi e^2\hbar}{\mathcal A}\,{\rm Tr}\,[v_x\delta(E-H)v_x\delta(E-H)].
\]
Insert $\delta(E-H)=\frac{i}{2\pi}(G^R-G^A)$, where $G^{R,A}=(E-H\pm i0)^{-1}$. The prefactor $(i/2\pi)^2=-1/4\pi^2$ multiplies $RR+AA-RA-AR$. The mixed traces are equal by cyclicity, and $AA$ is the complex conjugate of $RR$. After the disorder average,
\begin{equation}
\sigma=\frac{e^2\hbar}{\pi\mathcal A}\Big\langle{\rm Tr}\,v_xG^Rv_xG^A-{\rm Re\,Tr}\,v_xG^Rv_xG^R\Big\rangle .
\label{kubo}
\end{equation}

\section{Lifetime from the self-energy}

The potential has zero mean and $\langle|U_{\mathbf k\mathbf k'}|^2\rangle=W(\mathbf k-\mathbf k')/\mathcal A$. For uncorrelated impurities of density $n_i$ and weak potential $u(q)$, $W=n_i|u(q)|^2$. Write $\int_{\mathbf k}=\int d^2k/(2\pi)^2$. The non-crossing self-energy is $\Sigma_{\mathbf k}=\int_{\mathbf k'}W(\mathbf k-\mathbf k')G^R_{\mathbf k'}$. Its real part shifts the band slightly and is absorbed in $\varepsilon_{\mathbf k}$. With $\gamma_{\mathbf k}=-{\rm Im}\,\Sigma_{\mathbf k}$,
\begin{equation}
G^R_{\mathbf k}=\frac1{E-\varepsilon_{\mathbf k}+i\gamma_{\mathbf k}},\qquad
\gamma_{\mathbf k}=\int_{\mathbf k'}W(\mathbf k-\mathbf k')\,\gamma_{\mathbf k'}|G_{\mathbf k'}|^2,
\label{gamma}
\end{equation}
because ${\rm Im}\,G^R=-\gamma|G|^2$. The function $\gamma|G|^2=\gamma/[(E-\varepsilon)^2+\gamma^2]$ is a Lorentzian of area $\pi$. If $\gamma\ll E$, and if $W$ hardly changes over the momentum width $\gamma/\hbar v$, it acts as $\pi\delta(E-\varepsilon)$. Define
\begin{equation}
w_{\mathbf k\mathbf k'}=\frac{2\pi}{\hbar}W(\mathbf k-\mathbf k')\,\delta(\varepsilon_{\mathbf k}-\varepsilon_{\mathbf k'}),\qquad
\frac1{\tau_{\mathbf k}}=\int_{\mathbf k'}w_{\mathbf k\mathbf k'} .
\label{tau}
\end{equation}
Then $\gamma_{\mathbf k}=\hbar/2\tau_{\mathbf k}$ on the Fermi line. The averaged amplitude of a plane wave decays as $e^{-t/2\tau}$, and its square as $e^{-t/\tau}$.

\section{Summing the ladder}

A rung joins the retarded and advanced lines: both scatter from $\mathbf k'$ to $\mathbf k$ off the same potential, with weight $W(\mathbf k-\mathbf k')/\mathcal A$. Zero, one, two and more rungs add up to a vertex $\boldsymbol\Gamma_{\mathbf k}$. Removing the outermost rung leaves the same series, so
\begin{equation}
\boldsymbol\Gamma_{\mathbf k}=\mathbf v_{\mathbf k}+\int_{\mathbf k'}W(\mathbf k-\mathbf k')|G_{\mathbf k'}|^2\boldsymbol\Gamma_{\mathbf k'} .
\label{vertex}
\end{equation}

\paragraph{Why a rung is not small.} Divide the Lorentzian by $\gamma$:
\begin{equation}
|G_{\mathbf k}|^2\to\frac{\pi}{\gamma_{\mathbf k}}\delta(E-\varepsilon_{\mathbf k})=\frac{2\pi\tau_{\mathbf k}}{\hbar}\delta(E-\varepsilon_{\mathbf k}).
\label{pole}
\end{equation}
A rung brings one factor $W$ and one factor $\tau\propto1/W$. All orders of the ladder therefore carry the same power of $W$ and must be kept, however weak the disorder. Their relative sizes depend on the angular shape of $W$, not on its strength.

\paragraph{The $RR$ term.} Let $F(\varepsilon)$ be the density of states times $v_x^2$. Since $(E-\varepsilon+i\gamma)^{-2}$ is the $\varepsilon$-derivative of $(E-\varepsilon+i\gamma)^{-1}$, integration by parts gives
\[
\int\frac{F\,d\varepsilon}{(E-\varepsilon+i\gamma)^2}=\Big[\frac{F}{E-\varepsilon+i\gamma}\Big]-\int\frac{F'\,d\varepsilon}{E-\varepsilon+i\gamma}.
\]
There is no factor $1/\gamma$, so this term is smaller than the $RA$ term by order $\gamma/E$. A rung between two retarded lines contains the same kind of integral, with $W$ included in $F$. It brings a factor $W$ without $1/\gamma$, and so adds only a small correction to this term. Contributions from high energy cancel against the tails of $|G|^2$, because $|G|^2-{\rm Re}\,G^2=2({\rm Im}\,G)^2$.

\paragraph{Crossed rungs.} With two crossed rungs between $\mathbf k$ and $\mathbf k'$, the retarded line passes through $\mathbf k_1$ and the advanced line through $\mathbf k+\mathbf k'-\mathbf k_1$. At generic angles the two energies are independent integration variables, and $\int\!\int d\varepsilon_1d\varepsilon_2\,G^RG^A$ has no factor $1/\gamma$, unlike (\ref{pole}).

Forward scattering needs a separate argument. Let the transfers be $\mathbf q_1$ and $\mathbf Q-\mathbf q_1$, and linearize the band along $\mathbf v$. The product
\[
\frac1{-\hbar vq_{1\parallel}+i\gamma}\;\frac1{-\hbar v(Q_\parallel-q_{1\parallel})-i\gamma}
\]
has both poles in the upper half-plane of $q_{1\parallel}$. The integral vanishes if $W$ is constant in $q_{1\parallel}$. If $W$ varies on the scale $1/\xi$, a remainder of relative order $\xi/v\tau$ survives. For smooth disorder this argument thus needs $v\tau\gg\xi$, in addition to $\hbar/E\tau\ll1$. It does not show that the formula for $\tau_{\rm tr}$ fails when $v\tau$ is comparable to $\xi$.

One region escapes both arguments. For $\mathbf k'\approx-\mathbf k$ the two intermediate momenta are opposite and have equal energy for every $\mathbf k_1$. These diagrams describe weak localization, which the Boltzmann equation lacks. In two dimensions this correction grows with the logarithm of the length over which the waves stay coherent. The leading-order result therefore assumes that this length is finite and the correction still small.

\section{The vertex equation is the Boltzmann equation}

Put (\ref{pole}) into (\ref{vertex}), with $\mathbf k$ on the Fermi line, and define $\mathbf L_{\mathbf k}=\tau_{\mathbf k}\boldsymbol\Gamma_{\mathbf k}$:
\[
\frac{\mathbf L_{\mathbf k}}{\tau_{\mathbf k}}=\mathbf v_{\mathbf k}+\int_{\mathbf k'}w_{\mathbf k\mathbf k'}\mathbf L_{\mathbf k'} .
\]
Replace $1/\tau_{\mathbf k}$ by (\ref{tau}) and collect terms:
\begin{equation}
\mathbf v_{\mathbf k}=\int_{\mathbf k'}w_{\mathbf k\mathbf k'}(\mathbf L_{\mathbf k}-\mathbf L_{\mathbf k'}).
\label{boltz}
\end{equation}
The self-energy supplies scattering out, and the rungs supply scattering in. The $RA$ term of (\ref{kubo}) becomes
\begin{equation}
\sigma=\frac{e^2\hbar}{\pi}\int_{\mathbf k}v_x\frac{2\pi\tau_{\mathbf k}}{\hbar}\delta(E-\varepsilon_{\mathbf k})\Gamma_x
=2e^2\int_{\mathbf k}\delta(E-\varepsilon_{\mathbf k})\,v_xL_x .
\label{sigmaL}
\end{equation}

Now start from kinetics. In a steady uniform field $\mathbf E$,
\[
\frac{e\mathbf E}{\hbar}\cdot\nabla_{\mathbf k}f=\int_{\mathbf k'}w_{\mathbf k\mathbf k'}(f_{\mathbf k'}-f_{\mathbf k}).
\]
The Pauli factors have cancelled, since $f'(1-f)-f(1-f')=f'-f$ for elastic scattering. Write $f=f_0+(-\partial f_0/\partial\varepsilon)\,e\mathbf E\cdot\mathbf L_{\mathbf k}$. To first order the left side is $-(-\partial f_0/\partial\varepsilon)\,e\mathbf E\cdot\mathbf v_{\mathbf k}$. On the right $f_0$ drops out, and the energy derivative is the same at $\mathbf k$ and $\mathbf k'$. Cancelling it gives (\ref{boltz}). The current $2e\int_{\mathbf k}v_x(f-f_0)$ gives (\ref{sigmaL}), with $\delta(E-\varepsilon)$ widened to $-\partial f_0/\partial\varepsilon$ at finite temperature.

A constant may be added to $\mathbf L$ without changing (\ref{boltz}). This freedom expresses conservation of particles, and in the ladder it appears as (\ref{gamma}): $\gamma_{\mathbf k}$ solves (\ref{vertex}) without its source. The current is unaffected, because $\mathbf v$ is odd in $\mathbf k$ and a constant is even.

\section{Isotropic band: the weight $1-\cos\theta$}

By rotational symmetry try $\mathbf L_{\mathbf k}=\tau_{\rm tr}\mathbf v_{\mathbf k}$. The part of $\mathbf v_{\mathbf k'}$ perpendicular to $\mathbf v_{\mathbf k}$ cancels between $\theta$ and $-\theta$; the parallel part is $\mathbf v_{\mathbf k}\cos\theta$. Equation (\ref{boltz}) becomes
\[
\frac1{\tau_{\rm tr}}=\int_{\mathbf k'}w_{\mathbf k\mathbf k'}(1-\cos\theta).
\]
For a parabolic band $\int_{\mathbf k'}\delta(E-\varepsilon_{\mathbf k'})=\frac{m}{2\pi\hbar^2}\int_0^{2\pi}\frac{d\theta}{2\pi}$. Multiplying by $2\pi/\hbar$ and folding the angle onto $0$ to $\pi$ gives the prefactor $m/\pi\hbar^3$ of (\ref{result}). In (\ref{sigmaL}) the angular mean of $v_x^2$ is $v_F^2/2$, so
\[
\sigma=2e^2\,\frac{m}{2\pi\hbar^2}\,\frac{v_F^2}{2}\,\tau_{\rm tr}
=\frac{e^2k_F^2\tau_{\rm tr}}{2\pi m}=\frac{ne^2\tau_{\rm tr}}{m},\qquad n=\frac{k_F^2}{2\pi}.
\]

The diagrams show the same result term by term. Each rung multiplies the current vertex by $c=\langle W\cos\theta\rangle/\langle W\rangle$, with averages over the angle:
\begin{equation}
\boldsymbol\Gamma=\mathbf v(1+c+c^2+\dots)=\frac{\mathbf v}{1-c},\qquad \tau_{\rm tr}=\frac{\tau}{1-c}.
\label{series}
\end{equation}
Here $c$ is the fraction of the current that survives one collision on average. Short-range impurities have constant $W$, hence $c=0$ and $\tau_{\rm tr}=\tau$. Mostly forward scattering has $c$ near 1: the wave soon loses its phase, while the current persists. If backward scattering dominates, $c<0$ and $\tau_{\rm tr}<\tau$.

\section{Numerical tests of the limit}

Use units $\hbar=m=e=k_F=1$, so $E=1/2$, and take $W\propto e^{-q^2}$. Angular integration gives $c=0.698$ and $\tau_{\rm tr}/\tau=3.31$. Equations (\ref{gamma}) and (\ref{vertex}) were then solved on an energy grid with the broadening kept finite and the $RR$ term included:
\begin{center}
\begin{tabular}{ccc}
$\hbar/E\tau$ & $\sigma/(ne^2\tau_{\rm tr}/m)$ & one rung/bubble\\
0.080 & 0.983 & 0.671\\
0.020 & 0.995 & 0.691\\
0.005 & 0.999 & 0.696
\end{tabular}
\end{center}
The deviation of $\sigma$ falls roughly in proportion to $\hbar/E\tau$, and the rung ratio approaches $c$.

A second test uses no diagrams. A plane wave with $k=1$ was propagated by the split-step Fourier method through 12 random potentials with this correlator, scaled to $\tau=30$. Exponential fits to the averaged amplitude and to the mean momentum gave $1/\tau=0.0323$ and $1/\tau_{\rm tr}=0.0102$. The formulas give $0.0333$ and $0.0101$. Another set of 12 potentials typically changes the fitted rates by about 2\%, and $1/\tau$ sometimes by 5\%. The same waves thus show two decay rates, one for phase and one for momentum.

\section{Where the cosine weight fails}

On an elliptic Fermi line $\mathbf v_{\mathbf k}$ is in general not a solution of (\ref{boltz}) up to a factor. One might still try $\mathbf L=\tilde\tau_{\mathbf k}\mathbf v_{\mathbf k}$ with $1/\tilde\tau_{\mathbf k}=\int_{\mathbf k'}w_{\mathbf k\mathbf k'}(1-\hat{\mathbf v}\cdot\hat{\mathbf v}')$. For $m_x=0.5$, $m_y=2$ and the same form of $W$, this recipe gives $1.20$ times the Boltzmann value of $\sigma_{xx}$ and $0.36$ times that of $\sigma_{yy}$. With $W$ as strong as in the isotropic case at $\hbar/E\tau=0.01$, the ladder with finite broadening agrees with the Boltzmann solution within 1\% for both. The equivalence of ladder and kinetic equation survives; the shortcut does not.

\section{Example: remote donors in GaAs}

Take rough typical values for a GaAs electron gas: $m=0.067\,m_e$, $\epsilon_r=12.9$, $n=3\times10^{11}$ cm$^{-2}$. Uncorrelated donors of equal sheet density $N_d$ lie $d=20$ nm from a thin electron layer.

A donor's bare potential energy has magnitude $e^2e^{-qd}/2\epsilon q$, with $\epsilon=\epsilon_r\epsilon_0$. For $q\le2k_F$, which covers all scattering on the Fermi line, the electrons respond at low temperature with the density $-(m/\pi\hbar^2)u$. This density itself produces a potential, so
\[
u=\frac{e^2}{2\epsilon q}\Big(e^{-qd}-\frac{m}{\pi\hbar^2}u\Big)
\;\Rightarrow\;
u=\frac{e^2}{2\epsilon}\frac{e^{-qd}}{q+q_s},\qquad q_s=\frac{me^2}{2\pi\epsilon\hbar^2}.
\]
With $W=N_du^2$ the inputs to (\ref{result}) are $k_F=\sqrt{2\pi n}=0.137$ nm$^{-1}$, $q_s=0.196$ nm$^{-1}$ and $E_F=10.7$ meV. Numerical integration gives
\[
\tau=0.41\ {\rm ps},\qquad \tau_{\rm tr}=17.4\ {\rm ps},\qquad \tau_{\rm tr}/\tau=42 .
\]
The mobility is
\[
\mu=\frac{e\tau_{\rm tr}}{m}=\frac{(1.60\times10^{-19})(17.4\times10^{-12})}{0.067\times9.11\times10^{-31}}\ \frac{{\rm m^2}}{\rm Vs}
\approx4.6\times10^5\ {\rm cm^2/Vs}.
\]
The bubble alone would give $1.1\times10^4$ cm$^2$/Vs. Since $c=0.976$, about 190 terms of (\ref{series}) are needed for 99\% of the sum.

The ratio can be estimated by hand. For small angles $q\approx k_F\theta$. Set $a=2k_Fd$ and expand $(1+q/q_s)^{-2}\approx1-2q/q_s$. Then
\[
\frac{\tau_{\rm tr}}{\tau}\approx
\frac{\int_0^\infty e^{-a\theta}(1-2k_F\theta/q_s)\,d\theta}{\int_0^\infty\frac{\theta^2}{2}e^{-a\theta}(1-2k_F\theta/q_s)\,d\theta}
=a^2\,\frac{1-2k_F/aq_s}{1-6k_F/aq_s}\approx(2k_Fd)^2\Big(1+\frac{2}{q_sd}\Big).
\]
Only the last form, first order in $1/q_sd$, is consistent with the expansion made; the unexpanded quotient gives 170, 95 and a negative number at 40, 20 and 10 nm and should not be used. At $d=40$ nm the last form is $121\times1.25\approx151$, against the computed 148. At 20 nm it gives 46 against 42; at 10 nm, where $q_sd$ is only 2, it gives 15 against 12. Density and donor number are held fixed in this comparison.

\section{How far the example can be trusted}

Mobilities of order $10^5$ to $10^6$ cm$^2$/Vs are, roughly, what such structures show at liquid-helium temperature, so the model value is of a plausible size. Several assumptions are nevertheless strained.

\begin{itemize}
\item Weak disorder: $\hbar/E_F\tau=0.15$. Solving the ladder with this broadening raises $\sigma$ by 4\%, or by 5\% if the real part of the self-energy is kept. The lifetime is more sensitive, because $W$ changes noticeably over the momentum width $\gamma/\hbar v$ (here $2d\gamma/\hbar v\approx0.2$). Solving (\ref{gamma}) self-consistently gives $\hbar/2\gamma=0.51$ ps at $k_F$, or 0.46 ps with the real part kept, instead of 0.41 ps. The quoted $\tau$ and the ratio 42 are leading-order values, uncertain by 10 to 25\%. The correlator varies over a length $\xi\approx2d$, and $v_F\tau/2d$ is only 2.4, so neglecting crossed rungs is not well controlled. Their effect was not computed.
\item Layer thickness: a 10 nm well with hard walls, centred at the same distance from the donors, lowers $\tau_{\rm tr}$ to 14.2 ps, or by 18\%.
\item Temperature: averaging over $-\partial f_0/\partial\varepsilon$ at 4.2 K, with the screening held fixed, raises $\sigma$ by 0.7\%.
\item Background charges: a density $N_b$ spread through the crystal adds $W_b=N_b(e^2/2\epsilon)^2/[q(q+q_s)^2]$, because $\int dz\,e^{-2q|z|}=1/q$. For $N_b=10^{14}$ cm$^{-3}$ the transport rate rises by 3\%. The integral for $1/\tau$ in (\ref{result}), in contrast, diverges logarithmically at small angles with this $W_b$, so the value of $\tau$ given above is for the donors alone.
\end{itemize}

The value $\epsilon_r=12.9$ is for room temperature; the low-temperature value of about 12.4 lowers $\tau_{\rm tr}$ from 17.4 to 17.1 ps. Phonons, donor correlations and exchange in the screening are not in these numbers. Real donors need not be placed independently. If their charges are correlated, $N_d$ in $W$ must be multiplied by their structure factor; where that factor is below one at the small $q$ that matter here, both times lengthen.
